\section*{Margin comments on the Falk--Bruch bounds: limits and scaling}

\paragraph{On the three symbols.}
Let $H$ act on a finite-dimensional Hilbert space, with levels $E_n$ and canonical probabilities $p_n=e^{-\beta E_n}/Z$, where $\beta=1/k_BT$. Angular brackets denote the canonical average. For an operator $A\neq0$, not necessarily Hermitian, with $\langle A\rangle=0$, define
\begin{equation}
\begin{gathered}
b=\frac1Z\int_0^1 d\lambda\,\mathrm{Tr}\bigl[e^{-(1-\lambda)\beta H}A^\dagger e^{-\lambda\beta H}A\bigr],\\
g=\tfrac12\langle A^\dagger A+AA^\dagger\rangle,\qquad
c=\beta\langle[A^\dagger,[H,A]]\rangle .
\end{gathered}
\end{equation}
Add $-hA^\dagger-h^*A$ to $H$. Duhamel's formula for the derivative of an exponential gives the isothermal susceptibility $\chi_T=\partial\langle A\rangle/\partial h=\beta b$, taken at $h=0$ with $h^*$ held fixed. Thus $b$ measures the static response and $g$ the equal-time fluctuation.

\paragraph{On dimensions.}
Each of $b$, $g$ and $c$ has the dimension of $|A|^2$, and rescaling $A$ multiplies all three by one factor. A relation that is independent of the normalisation of $A$ therefore connects $b/g$ with one further ratio. Two choices for it are
\begin{equation}
z=\frac{c}{4g},\qquad
x_0=\sqrt{\frac{c}{4b}}=\frac{\hbar\omega_0}{2k_BT},\qquad
(\hbar\omega_0)^2=\frac{\langle[A^\dagger,[H,A]]\rangle}{\chi_T}.
\end{equation}
The energy $\hbar\omega_0$ is built from static averages and can itself depend on temperature.

\paragraph{Where convexity enters.}
Give each pair of levels the number $x_{mn}=\beta(E_m-E_n)/2$ and the weight $w_{mn}=|A_{mn}|^2(p_n-p_m)/2x_{mn}\ge0$, which becomes $|A_{mn}|^2p_n$ for equal energies. Since $p_n+p_m=(p_n-p_m)\coth x_{mn}$ for unequal energies,
\begin{equation}
b=\sum_{mn}w_{mn},\qquad
g=\sum_{mn}w_{mn}\,\phi(x_{mn}^2),\qquad
c=4\sum_{mn}w_{mn}\,x_{mn}^2,
\end{equation}
where the partial-fraction expansion of the hyperbolic cotangent gives
\begin{equation}\label{eq:phi}
\phi(u)=\sqrt u\,\coth\sqrt u=1+2\sum_{j=1}^{\infty}\frac{u}{u+j^2\pi^2}.
\end{equation}
Every term of the sum is increasing and strictly concave for $u\ge0$. In the probability distribution $w_{mn}/b$, the variable $u=x_{mn}^2$ has mean $x_0^2$ and $\phi(u)$ has mean $g/b$. Jensen's inequality and $\phi\ge1$ then yield
\begin{equation}\label{eq:G}
b\le g\le G(b,c)\equiv b\,\phi(x_0^2)=\tfrac12\sqrt{bc}\,\coth\sqrt{\frac{c}{4b}} .
\end{equation}
By \eqref{eq:phi}, $G=b+2\sum_j bc/(c+4\pi^2j^2b)$, which increases with both $b$ and $c$. Upper bounds on these two quantities may therefore be inserted in $G$.

\paragraph{On the implicit function.}
Define $F$ by $F(y\tanh y)=\tanh y/y$ for $y>0$, with $F(0)=1$. For $c>0$ let $y$ solve $y\tanh y=z$, so that $F(z)=z/y^2$. Because $b/g=z/x_0^2$, the statement $b\ge gF(z)$ means $y\ge x_0$. The statement $g\le G$ means $z\ge x_0\tanh x_0$, which is again $y\ge x_0$. Hence \eqref{eq:G} is equivalent to the Falk--Bruch bounds
\begin{equation}\label{eq:FB}
g\,F\!\left(\frac{c}{4g}\right)\le\frac{\chi_T}{\beta}\le g .
\end{equation}
By strict concavity, the lower bound is attained precisely when all the weight lies at one value of $|x_{mn}|$, a single-frequency spectrum. The upper bound is attained precisely when all the weight lies at zero frequency, that is, when $[H,A]=0$.

\paragraph{The small and large argument.}
For small $y$, inverting $z=y^2-y^4/3+\dots$ gives $y^2=z+z^2/3+\dots$, to be inserted in $\tanh y/y=1-y^2/3+2y^4/15-\dots$. For large $y$, use $zF=\tanh^2y$ and $y=z(1+2e^{-2z}+\dots)$. The results are
\begin{equation}
F(z)=\begin{cases}
1-z/3+z^2/45+O(z^3), & z\to0,\\[2pt]
z^{-1}\bigl[1-4e^{-2z}+O(ze^{-4z})\bigr], & z\to\infty .
\end{cases}
\end{equation}
The corresponding limits of the explicit form are
\begin{equation}
G=\begin{cases}
b+c/12-c^2/(720\,b)+O(bx_0^6), & x_0\to0,\\[2pt]
\tfrac12\sqrt{bc}\,\bigl[1+2e^{-2x_0}+O(e^{-4x_0})\bigr], & x_0\to\infty .
\end{cases}
\end{equation}
For small $z$ the two bounds close on the classical relation $\chi_T=\beta g$, leaving a window of relative width $z/3$ to leading order. For large $x_0$ the explicit factors of $\beta$ cancel in the product $bc$, and $G$ describes a zero-point fluctuation. The leading asymptotes of $F$ cross at $z=1$, where $F=0.695$. Those of $G$ cross at $x_0=1$, or $k_BT=\hbar\omega_0/2$, where $G/b=1.31$.

\paragraph{How much a spread of frequencies costs.}
At fixed $H$ and $\beta\to0$, every $x_{mn}$ is of order $\beta$. The linear term of $\phi=1+u/3-u^2/45+\dots$ drops out of Jensen's difference, leaving
\begin{equation}
G-g=\frac{b}{45}\,\mathrm{Var}(u)+O(\beta^6),
\end{equation}
with the variance taken in the distribution $w_{mn}/b$. This gap is of order $\beta^4$, whereas $g-b$ is of order $\beta^2$.

For $\beta\to\infty$, take a nondegenerate ground state with $A_{00}=0$. Write $\epsilon_n=E_n-E_0$ and $a_n=(|A_{n0}|^2+|A_{0n}|^2)/2$, not all zero. Then $g\to\sum a_n$, $\chi_T\to2\sum a_n/\epsilon_n$ and $c/\beta\to2\sum a_n\epsilon_n$, so $g\le G$ becomes the Cauchy--Schwarz inequality
\begin{equation}
\Bigl(\sum_{n>0}a_n\Bigr)^2\le\sum_{n>0}\frac{a_n}{\epsilon_n}\,\sum_{n>0}a_n\epsilon_n .
\end{equation}
Two lines of equal $a_n$ and energy ratio $r$ give $G/g\to(1+r)/2\sqrt r$. This is $1+(r-1)^2/8$ to leading order near $r=1$ and grows as $\sqrt r/2$ for large $r$.

\paragraph{The cubic antiferromagnet.}
Take a model with dimensionless spins of length $S$ on a periodic simple cubic lattice of unit spacing, with $N=L^3$ sites and even $L\ge4$:
\begin{equation}
H=J\sum_{\langle ij\rangle}\mathbf S_i\cdot\mathbf S_j,\qquad
A=\frac1{\sqrt N}\sum_j e^{-i\mathbf q\cdot\mathbf r_j}S_j^z .
\end{equation}
Here $J>0$ and each nearest-neighbour bond is counted once. Rotational invariance gives $\langle A\rangle=0$. Put $t=k_BT/J$, $\mathbf Q=(\pi,\pi,\pi)$, $\mathbf k=\mathbf q-\mathbf Q$ and $\gamma=(\cos k_x+\cos k_y+\cos k_z)/3$.

\paragraph{The bound on $b$.}
With $\sigma_j=e^{i\mathbf Q\cdot\mathbf r_j}S_j^z$, the $z$ part of a bond is $\tfrac J2(\sigma_i-\sigma_j)^2$ plus single-site terms. The Gaussian domination theorem of Dyson, Lieb and Simon holds for this reflection-positive model. It states that replacing $\sigma_i-\sigma_j$ by $\sigma_i-\sigma_j-f_i+f_j$ in these squares, with real $f_j$, does not increase $Z$. At second order in $f$ this reads $(\beta J\Lambda)^2b\le\beta J\Lambda$, where $\Lambda=6(1-\gamma)$ is the eigenvalue of the negative lattice Laplacian. For $\mathbf k\neq0$ the infrared bound follows:
\begin{equation}
b\le B=\frac{t}{6(1-\gamma)} .
\end{equation}
The inequality $b\le g$ cannot turn this into an upper bound on $g$. That step needs $g\le G$, and hence a bound on $c$.

\paragraph{The bound on $c$.}
A bond contributes
\begin{equation}
-\frac JN\,\bigl|e^{-i\mathbf q\cdot\mathbf r_i}-e^{-i\mathbf q\cdot\mathbf r_j}\bigr|^2\,(S_i^xS_j^x+S_i^yS_j^y)
\end{equation}
to $[A^\dagger,[H,A]]$. With $\eta=-\langle\mathbf S_i\cdot\mathbf S_j\rangle$, equal on all bonds by cubic symmetry, the transverse product averages to $-2\eta/3$. Summing over bonds gives $c=4\eta(1+\gamma)/t$.

Now couple one spin to the total spin $\ell\le6S$ of its six neighbours. By the addition of angular momenta, the lowest eigenvalue of their scalar product is $-S(6S+1)$, reached at $\ell=6S$ and combined spin $5S$. Therefore
\begin{equation}
6\eta\le\theta^2\equiv S(6S+1),\qquad c\le C=\frac{2\theta^2(1+\gamma)}{3t}.
\end{equation}

\paragraph{The crossover in wave number.}
Define $s=\sqrt{1-\gamma^2}$ and the scaled temperature $\tau=t/\theta$. Then $C/4B=s^2/\tau^2$, and the monotonicity of $G$ gives the envelope
\begin{equation}\label{eq:env}
g_{\mathbf q}\le G(B,C)=\frac\theta6\,\frac{1+\gamma}{s}\,\coth\frac s\tau .
\end{equation}
Near $\mathbf k=0$ one has $s\simeq k/\sqrt3$. For $\tau\ll1$ the envelope thus has two regimes,
\begin{equation}
G\simeq\frac{t}{k^2}\quad(k\ll k_\times),\qquad
G\simeq\frac{\theta}{\sqrt3\,k}\quad(k_\times\ll k\ll1),
\end{equation}
which meet at $k_\times=\sqrt3\,\tau$. At any positive temperature the longest waves lie in the classical regime. A finite lattice contains such waves once $L$ exceeds about $2\pi/k_\times$. For $\tau>1$ the whole zone has $s/\tau<1$.

\paragraph{From the envelope to long-range order.}
The fixed spin length gives the sum rule $N^{-1}\sum_{\mathbf q}g_{\mathbf q}=S(S+1)/3$. The mean square of the staggered magnetisation per site is $m^2=3g_{\mathbf Q}/N$. Apply \eqref{eq:env} to every $\mathbf q\neq\mathbf Q$ and let $L\to\infty$. The singularity $k^{-2}$ is integrable in three dimensions, so the sum becomes a zone average, written with a bar. The part odd in $\gamma$ cancels under $\mathbf k\to\mathbf k+\mathbf Q$, and
\begin{equation}\label{eq:M}
\liminf_{L\to\infty}m^2\ge M(\tau)=S(S+1)-\frac\theta2\,I(\tau),\qquad
I(\tau)=\overline{s^{-1}\coth(s/\tau)} .
\end{equation}
The three parameters $J$, $S$ and $T$ have collapsed into two. Order is proved whenever
\begin{equation}
I(\tau)<\rho\equiv\frac{2S(S+1)}{\theta}.
\end{equation}

\paragraph{Low and high temperature.}
The two limits involve the zone averages
\begin{equation}
I_0=\overline{s^{-1}}=1.1567,\qquad
W=\overline{s^{-2}}=\overline{(1-\gamma)^{-1}}=1.5164,
\end{equation}
the second being Watson's integral. For $\tau\to0$ write $\coth(s/\tau)=1+2/(e^{2s/\tau}-1)$. The thermal part comes from the two zeros of $s$, at $\mathbf k=0$ and $\mathbf k=\mathbf Q$. Together they have the zone measure $3^{3/2}s^2\,ds/\pi^2$, with a relative correction of order $s^2$. Hence
\begin{equation}\label{eq:low}
I-I_0=\frac{2\cdot3^{3/2}}{\pi^2}\int_0^\infty\frac{s\,ds}{e^{2s/\tau}-1}+O(\tau^4)
=\frac{\sqrt3}{4}\,\tau^2+O(\tau^4).
\end{equation}
For $\tau\to\infty$, expand $\phi$ in $I=\tau\,\overline{\phi(s^2/\tau^2)/s^2}$. The expansion is uniform because $s\le1$, and $\overline{\gamma^2}=1/6$ gives
\begin{equation}\label{eq:high}
I=W\tau+\frac1{3\tau}-\frac1{54\,\tau^3}+O(\tau^{-5}).
\end{equation}
The leading asymptotes $I_0$ and $W\tau$ cross at $\tau_\times=I_0/W=0.763$.

\paragraph{Small and large spin.}
The function $I$ rises monotonically from $I_0$ without bound. If $\rho>I_0$, the equation $I(\tau_*)=\rho$ therefore has one root, and the model is ordered for all $t<t_*=\theta\tau_*$. The ratio $\rho$ increases with $S$, since its logarithmic derivative is $1/2S+1/(S+1)-3/(6S+1)>0$. With $S$ treated as continuous, $\rho=I_0$ at $S=0.601$. Just above this threshold, \eqref{eq:low} gives $\tau_*^2\simeq4(\rho-I_0)/\sqrt3$. Thus \eqref{eq:M} proves order for every $S\ge1$ and leaves $S=1/2$ undecided. The root passes $\tau_\times$ at $S=1.05$.

For large $S$, $\rho\simeq\sqrt{2/3}\,S$, and inverting \eqref{eq:high} gives $\tau_*=\rho/W-1/3\rho+O(\rho^{-3})$. In terms of $t$,
\begin{equation}\label{eq:tstar}
t_*=t_{\rm cl}-\frac{S+1/6}{S+1}+O(S^{-2}),\qquad t_{\rm cl}=\frac{2S(S+1)}{W}.
\end{equation}
Here $t_{\rm cl}$ is the value that results from replacing $G$ by $B$. The quantum correction to $t_*$ is of relative order $S^{-2}$. At zero temperature the correction to the bound on $m^2/S^2$ is already of order $S^{-1}$:
\begin{equation}
\frac{M(0)}{S^2}=1-\frac{\sqrt6\,I_0/2-1}{S}+O(S^{-2}).
\end{equation}
In the table, $t_*$ is the numerical root of $I(\tau_*)=\rho$ multiplied by $\theta$.

\begin{center}
\begin{tabular}{cccccc}
\hline
$S$ & $\rho$ & $M(0)/S^2$ & $t_*$ & two terms of \eqref{eq:tstar} & $t_{\rm cl}$\\
\hline
$1/2$ & 1.061 & $-0.272$ & none & -- & --\\
$1$ & 1.512 & 0.470 & 1.90 & 2.05 & 2.64\\
$3/2$ & 1.936 & 0.671 & 4.19 & 4.28 & 4.95\\
$2$ & 2.353 & 0.763 & 7.13 & 7.19 & 7.91\\
$5/2$ & 2.767 & 0.815 & 10.74 & 10.78 & 11.54\\
\hline
\end{tabular}
\end{center}

\paragraph{A bracket without a remainder term.}
A concave function lies below its tangent, so $1\le\phi(u)\le1+u/3$ and $W\tau\le I\le W\tau+1/3\tau$. For $\rho^2\ge4W/3$ it follows that
\begin{equation}\label{eq:bracket}
\frac{\rho+\sqrt{\rho^2-4W/3}}{2W}\le\tau_*\le\frac\rho W .
\end{equation}

\paragraph{Numbers for the model.}
Assume $S=5/2$ and $J/k_B=7$~K; the following values belong to this model. The temperature unit is $\theta J/k_B=44.3$~K, and the crossover $\tau_\times$ lies at 33.8~K. In the limit of zero temperature the bound is $M(0)=5.09$, so the root-mean-square staggered magnetisation is at least 0.903 times $S$. At $T=10$~K, where $\tau=0.226$, the quadratic term of \eqref{eq:low} lowers $M$ by 0.070, and the crossover wavelength $2\pi/k_\times$ is 16 lattice spacings.

The bound $M$ reaches zero at $T_*=Jt_*/k_B=75.2$~K. The bracket \eqref{eq:bracket} places this value between 75.0~K and 80.8~K, and the two terms of \eqref{eq:tstar} give 75.5~K. Since $\tau_*=1.70$ exceeds one, every wave vector is on the classical side of its crossover at $T_*$, with $G/B$ at most 1.11. The quantum part of the envelope lowers $T_*$ by 7.0 percent from $Jt_{\rm cl}/k_B$. The model has long-range antiferromagnetic order at every temperature below $T_*$, which is therefore a lower bound on its ordering temperature.